# Does the peak current of a resonant diode reveal sequential tunnelling?: test program

```python
"""Peak current of a resonant-tunnelling diode, coherent versus sequential.

Result under test: for widths that do not depend on energy, and dephasing that
returns each electron at its own longitudinal energy, dephasing keeps the area
of the transmission line, so that
  J = e m/(pi hbar^3) * GL*GR/(GL+GR) * F,
  F = integral_0^EF (EF-E) A(E-E0) dE,
with A a unit-area Lorentzian of full width Gt = GL+GR+Gphi. The peak of F/EF
tends to 1 for Gt << EF, with leading loss sqrt(2 Gt/(pi EF)).

Symbols: GL, GR emitter and collector widths; Gphi dephasing width; E0 level;
EF emitter Fermi energy above its band edge (energy zero); m effective mass.
Energies are in meV. Collector states are empty; temperature is zero.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import minimize_scalar, root

MEV = 1e-3 * const.e
GL, GR, GPHI, EF = 0.04, 0.06, 0.9, 50.0
MASS_RATIO = 0.07
VALLEY_LEVEL = -20.0
mass = MASS_RATIO * const.m_e
GE = GL + GR
GT = GE + GPHI
REDUCED = GL * GR / GE


def lorentzian(x, width):
    return width / (2 * np.pi) / (x**2 + width**2 / 4)


def overlap(level, width, fermi):
    """Closed form of F."""
    h = width / 2
    top = fermi - level
    angles = np.arctan(top / h) + np.arctan(level / h)
    logarithm = np.log((top**2 + h**2) / (level**2 + h**2))
    return top * angles / np.pi - h * logarithm / (2 * np.pi)


def find_peak(width, fermi):
    """Level position and value of F at the current maximum."""
    res = minimize_scalar(lambda x: -overlap(x * fermi, width, fermi) / fermi,
                          bounds=(0, 1), method="bounded",
                          options={"xatol": 1e-9, "maxiter": 500})
    return res.x * fermi, -res.fun * fermi


def current_density(f_value):
    """Derived formula for J, in A/cm^2; f_value in meV."""
    si = const.e * mass / (np.pi * const.hbar**3)
    return si * REDUCED * MEV * f_value * MEV / 1e4


def lattice_transmission(energy, level, gphi):
    """Wave matching: one site joined to three semi-infinite chains.

    Returns direct and total emitter-to-collector transmission; the third
    chain is a probe with zero net current at every energy.
    """
    hop = 1e5
    links = np.sqrt(np.array([GL, GR, gphi]) * hop / 2)
    energy = np.atleast_1d(energy).astype(float)
    k = np.arccos(-energy / (2 * hop))
    matrix = np.zeros((energy.size, 4, 4), complex)
    source = np.zeros((energy.size, 4, 3), complex)
    matrix[:, 0, 0] = energy - level
    for j in range(3):
        matrix[:, 0, j + 1] = links[j] * np.exp(1j * k)
        matrix[:, j + 1, 0] = -links[j] / hop
        matrix[:, j + 1, j + 1] = 1
        source[:, 0, j] = -links[j] * np.exp(-1j * k)
        source[:, j + 1, j] = -1
    prob = np.abs(np.linalg.solve(matrix, source)[:, 1:, :])**2
    # unitarity: every incoming electron leaves through some chain
    assert np.allclose(prob.sum(axis=1), 1, atol=1e-8)
    direct = prob[:, 1, 0]
    if gphi == 0:
        return direct, direct
    filling = prob[:, 2, 0] / (prob[:, 0, 2] + prob[:, 1, 2])
    return direct, direct + prob[:, 1, 2] * filling


def lattice_current(level, gphi):
    """J in A/cm^2 by explicit integration over energy and parallel momentum."""
    grid = np.linspace(0, EF, 40001)
    direct, total = lattice_transmission(grid, level, gphi)
    k_fermi = np.sqrt(2 * mass * EF * MEV) / const.hbar
    k = np.linspace(0, k_fermi, 8001)
    remaining = EF - (const.hbar * k)**2 / (2 * mass) / MEV
    result = []
    for trans in (direct, total):
        cumulative = cumulative_trapezoid(trans, grid, initial=0)
        per_mode = np.interp(remaining, grid, cumulative) * MEV
        modes = trapezoid(per_mode * k / (2 * np.pi), k)
        result.append(2 * const.e / const.h * modes / 1e4)
    return result


# closed form of F against quadrature, inside and outside the window
for level in (-20.0, 0.5, 3.0, 30.0):
    cuts = [level] if 0 < level < EF else None
    number = quad(lambda e: (EF - e) * lorentzian(e - level, GT), 0, EF,
                  points=cuts, limit=400)[0]
    assert abs(number / overlap(level, GT, EF) - 1) < 1e-7

# both diodes: line shape, line area at work in the current, direct share
results = {}
for name, gphi in (("coherent", 0.0), ("dephased", GPHI)):
    width = GE + gphi
    level, f_peak = find_peak(width, EF)
    grid = np.linspace(level - 4 * width, level + 4 * width, 401)
    total = lattice_transmission(grid, level, gphi)[1]
    line = 2 * np.pi * REDUCED * lorentzian(grid - level, width)
    assert np.max(np.abs(total / line - 1)) < 1e-3
    direct_j, total_j = lattice_current(level, gphi)
    assert abs(total_j / current_density(f_peak) - 1) < 1e-3
    assert abs(direct_j / total_j - GE / width) < 1e-3
    valley_j = lattice_current(VALLEY_LEVEL, gphi)[1]
    valley_formula = current_density(overlap(VALLEY_LEVEL, width, EF))
    assert abs(valley_j / valley_formula - 1) < 1e-3
    # stationarity condition at the numerically found maximum
    area = quad(lambda e: lorentzian(e - level, width), 0, EF,
                points=[level], limit=400)[0]
    assert abs(EF * lorentzian(level, width) / area - 1) < 1e-3
    on_res = lattice_transmission(level, level, gphi)[1][0]
    results[name] = dict(width=width, level=level, f=f_peak, j=total_j,
                         share=direct_j / total_j, valley=valley_j,
                         t=on_res)
coh, dep = results["coherent"], results["dephased"]
valley_ratio = dep["valley"] / coh["valley"]
assert abs(valley_ratio / (GT / GE) - 1) < 0.01

# sequential rate equation with Pauli-blocked relaxation between well states
n_states, n_fed = 40, 20
state_energy = np.arange(n_states) * 1.0
fed = (np.arange(n_states) < n_fed).astype(float)
rise = state_energy[:, None] - state_energy[None, :]
relax = 0.05 * np.exp(-np.maximum(rise, 0) / 10.0)  # rate to row from column
np.fill_diagonal(relax, 0)


def rate_balance(n):
    gain = (1 - n) * (relax @ n)
    loss = n * (relax.T @ (1 - n))
    return GL * (fed - n) - GR * n + gain - loss


steady = root(rate_balance, 0.2 * np.ones(n_states), tol=1e-12)
occupation = steady.x
assert np.max(np.abs(rate_balance(occupation))) < 1e-9
assert occupation.min() >= 0 and occupation.max() <= 1
moved = occupation[n_fed:].sum() / occupation.sum()
assert moved > 0.05  # relaxation really redistributes the electrons
rate_per_state = GR * occupation.sum() / n_fed
assert abs(rate_per_state / REDUCED - 1) < 1e-6

# asymptotic law of the peak for a wide window
for ratio in (1e3, 1e4, 1e5):
    g = 1 / (2 * np.pi * ratio)
    law = 1 - 2 * np.sqrt(g) - 0.5 * g * np.log(1 / g)
    assert abs(find_peak(1.0, ratio)[1] / ratio - law) < 10 * g**1.5

# narrow window: the peak does distinguish the two diodes
narrow = 1e-3 * GE
narrow_ratio = find_peak(GT, narrow)[1] / find_peak(GE, narrow)[1]
assert abs(narrow_ratio / (GE / GT) - 1) < 5e-3
narrow_f = find_peak(GT, narrow)[1]
assert abs(narrow_f / (narrow**2 / (np.pi * GT)) - 1) < 5e-3


def peak_loss(scale, power):
    """Loss against the sharp-level peak when GL varies as E**power."""
    def reduced(e):
        left = scale * GL * (e / EF)**power
        return left * scale * GR / (left + scale * GR), left

    def current(level):
        def integrand(e):
            red, left = reduced(e)
            width = left + scale * (GR + GPHI)
            return (EF - e) * red * lorentzian(e - level, width)
        return quad(integrand, 0, EF, points=[level], limit=400)[0]

    options = dict(bounds=(1e-6, EF - 1e-6), method="bounded",
                   options={"xatol": 1e-6})
    sharp = minimize_scalar(lambda e: -(EF - e) * reduced(e)[0] / scale,
                            **options)
    broad = minimize_scalar(lambda e: -current(e) / scale, **options)
    return 1 - broad.fun / sharp.fun, sharp.x


loss_flat, _ = peak_loss(1.0, 0.0)
loss_flat_quarter, _ = peak_loss(0.25, 0.0)
loss_root, level_root = peak_loss(1.0, 0.5)
loss_root_quarter, _ = peak_loss(0.25, 0.5)
assert abs(loss_flat - (1 - dep["f"] / EF)) < 1e-5
assert 1.8 < loss_flat / loss_flat_quarter < 2.4
assert 3.5 < loss_root / loss_root_quarter < 4.5

sharp_limit = current_density(EF)
print(f"effective mass = {MASS_RATIO:.2f} m_e")
print(f"Fermi energy EF = {EF:.1f} meV")
print(f"emitter width GL = {GL:.2f} meV, collector width GR = {GR:.2f} meV")
print(f"escape width GL+GR = {GE:.2f} meV")
print(f"dephasing width = {GPHI:.2f} meV, total width = {GT:.2f} meV")
print(f"GL*GR/(GL+GR) = {REDUCED:.4f} meV")
print(f"escape time hbar/(GL+GR) = {const.hbar/(GE*MEV)*1e12:.2f} ps")
print(f"dephasing time hbar/Gphi = {const.hbar/(GPHI*MEV)*1e12:.3f} ps")
sheet = mass * EF * MEV / (np.pi * const.hbar**2) / 1e4
print(f"sheet density of fed states, E0 -> 0 = {sheet:.3e} cm^-2")
print(f"common limit J0 = {sharp_limit:.1f} A/cm^2")
for name, r in results.items():
    print(f"{name}: transmission on resonance = {r['t']:.4f}")
    print(f"{name}: directly transmitted share = {r['share']:.3f}")
    print(f"{name}: level at peak = {r['level']:.3f} meV")
    estimate = np.sqrt(EF * r["width"] / (2 * np.pi))
    print(f"{name}: estimated level at peak = {estimate:.3f} meV")
    print(f"{name}: peak current density = {r['j']:.1f} A/cm^2")
    print(f"{name}: peak J/J0 = {r['j']/sharp_limit:.4f}")
    g = r["width"] / (2 * np.pi * EF)
    print(f"{name}: leading-order peak J/J0 = {1-2*np.sqrt(g):.4f}")
    law = 1 - 2 * np.sqrt(g) - 0.5 * g * np.log(1 / g)
    print(f"{name}: with logarithmic term J/J0 = {law:.4f}")
    print(f"{name}: valley current density = {r['valley']:.3f} A/cm^2")
    print(f"{name}: peak-to-valley ratio = {r['j']/r['valley']:.1f}")
print(f"level chosen for valley (J has no minimum here) = {VALLEY_LEVEL:.1f} meV from emitter band edge")
print(f"dephased/coherent transmission on resonance = {dep['t']/coh['t']:.4f}")
print(f"dephased/coherent peak current = {dep['j']/coh['j']:.4f}")
print(f"dephased/coherent valley current = {valley_ratio:.3f}")
print("window table: EF/Gt, peak J/J0, dephased/coherent peak (Gt = 10 Ge)")
for ratio in (1, 10, 100, 1000, 10000):
    p_dep = find_peak(1.0, ratio)[1] / ratio
    p_coh = find_peak(GE / GT, ratio)[1] / ratio
    print(f"  {ratio:6d}  {p_dep:.4f}  {p_dep/p_coh:.4f}")
print(f"narrow window EF = 0.001 Ge: dephased/coherent = {narrow_ratio:.4f}")
print(f"rate equation: electrons moved to unfed states = {moved:.3f}")
print(f"rate equation: hbar*rate per fed state = {rate_per_state:.4f} meV")
print(f"constant GL: peak loss = {loss_flat:.4f}")
print(f"constant GL, all widths/4: peak loss = {loss_flat_quarter:.4f}")
print(f"GL ~ sqrt(E): sharp-level peak at E0 = {level_root:.2f} meV")
print(f"GL ~ sqrt(E): peak loss = {loss_root:.4f}")
print(f"GL ~ sqrt(E), all widths/4: peak loss = {loss_root_quarter:.4f}")
print("tests ok")
```

Printed output:

```
effective mass = 0.07 m_e
Fermi energy EF = 50.0 meV
emitter width GL = 0.04 meV, collector width GR = 0.06 meV
escape width GL+GR = 0.10 meV
dephasing width = 0.90 meV, total width = 1.00 meV
GL*GR/(GL+GR) = 0.0240 meV
escape time hbar/(GL+GR) = 6.58 ps
dephasing time hbar/Gphi = 0.731 ps
sheet density of fed states, E0 -> 0 = 1.462e+12 cm^-2
common limit J0 = 8541.2 A/cm^2
coherent: transmission on resonance = 0.9600
coherent: directly transmitted share = 1.000
coherent: level at peak = 0.899 meV
coherent: estimated level at peak = 0.892 meV
coherent: peak current density = 8225.7 A/cm^2
coherent: peak J/J0 = 0.9631
coherent: leading-order peak J/J0 = 0.9643
coherent: with logarithmic term J/J0 = 0.9630
coherent: valley current density = 3.391 A/cm^2
coherent: peak-to-valley ratio = 2425.8
dephased: transmission on resonance = 0.0960
dephased: directly transmitted share = 0.100
dephased: level at peak = 2.864 meV
dephased: estimated level at peak = 2.821 meV
dephased: peak current density = 7506.1 A/cm^2
dephased: peak J/J0 = 0.8788
dephased: leading-order peak J/J0 = 0.8872
dephased: with logarithmic term J/J0 = 0.8780
dephased: valley current density = 33.898 A/cm^2
dephased: peak-to-valley ratio = 221.4
level chosen for valley (J has no minimum here) = -20.0 meV from emitter band edge
dephased/coherent transmission on resonance = 0.1000
dephased/coherent peak current = 0.9125
dephased/coherent valley current = 9.997
window table: EF/Gt, peak J/J0, dephased/coherent peak (Gt = 10 Ge)
       1  0.2703  0.3738
      10  0.7233  0.7902
     100  0.9154  0.9397
    1000  0.9741  0.9820
   10000  0.9919  0.9945
narrow window EF = 0.001 Ge: dephased/coherent = 0.1000
rate equation: electrons moved to unfed states = 0.157
rate equation: hbar*rate per fed state = 0.0240 meV
constant GL: peak loss = 0.1212
constant GL, all widths/4: peak loss = 0.0592
GL ~ sqrt(E): sharp-level peak at E0 = 13.54 meV
GL ~ sqrt(E): peak loss = 0.0259
GL ~ sqrt(E), all widths/4: peak loss = 0.0066
tests ok
```
